# When Isotropic Elastic Dipoles of Dissolved Hydrogen Do Not Interact: a program that tests the result

```python
"""
Result under test: in an infinite isotropic linear-elastic medium two isotropic
elastic dipoles P*delta_ij have interaction energy -(P^2/M)*delta(r), that is,
zero at every finite separation r.  The program also tests and sizes the effects
that restore an interaction.
Symbols: bulk K, shear mu, M = K + 4 mu/3, a = P/(4 pi M), strain eps,
dilatation theta = trace(eps), n = unit vector of the separation,
C = (C11, C12, C44) cubic constants, d = C11 - C12 - 2 C44,
h = half-length of a force pair, V = volume of a finite ball.
Energies are minima of (strain energy - work of the dipole forces).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded

pi = np.pi
AXES = {"100": np.array([1.0, 0, 0]),
        "110": np.array([1.0, 1, 0]) / np.sqrt(2),
        "111": np.array([1.0, 1, 1]) / np.sqrt(3)}


# ---------- point forces in an isotropic medium ----------
def kelvin(x, bulk, shear):
    nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
    r = np.linalg.norm(x)
    n = x / r
    return ((3 - 4 * nu) * np.eye(3) + np.outer(n, n)) / (
        16 * pi * shear * (1 - nu) * r)


def force_pairs(diagonal, h):
    """Three double forces whose first moment is diag(diagonal)."""
    return [(s * h * e, s * p / (2 * h) * e)
            for p, e in zip(diagonal, np.eye(3)) for s in (1, -1)]


def pair_sum(diag1, diag2, separation, h, bulk, shear):
    return -sum(f2 @ kelvin(separation + x2 - x1, bulk, shear) @ f1
                for x1, f1 in force_pairs(diag1, h)
                for x2, f2 in force_pairs(diag2, h))


def quartic(n):
    return np.sum(n**4) - 0.6


def reach_energy(P, M, h, r, n):
    return 35 * P**2 * h**2 * quartic(n) / (4 * pi * M * r**5)


def deviator_energy(a, D, r, n):
    return 3 * a * (n @ D @ n) / r**3


# ---------- cubic medium ----------
def longitudinal_compliance(k, C):
    """k . Gamma^-1 . k for unit vectors k, Gamma the Christoffel matrix."""
    c11, c12, c44 = C
    gamma = (c12 + c44) * k[..., :, None] * k[..., None, :]
    gamma = gamma + np.eye(3) * (
        c44 + (c11 - c12 - 2 * c44) * k**2)[..., None, :]
    return np.sum(k * np.linalg.solve(gamma, k[..., None])[..., 0], axis=-1)


def directions_about(n, c, count=64):
    """Unit vectors with cosine c to n, at equally spaced azimuths."""
    helper = np.eye(3)[np.argmin(np.abs(n))]
    m1 = np.cross(n, helper)
    m1 = m1 / np.linalg.norm(m1)
    m2 = np.cross(n, m1)
    phi = 2 * pi * np.arange(count) / count
    ring = np.cos(phi)[:, None] * m1 + np.sin(phi)[:, None] * m2
    c = np.asarray(c)[:, None, None]
    return np.sqrt(1 - c**2) * ring + c * n


def cubic_contour(n, C):
    """r^3 E / P^2 from the contour integral over directions normal to n."""
    step = 1e-3
    g = longitudinal_compliance(directions_about(n, [-step, 0, step]), C)
    second = (g[0] - 2 * g[1] + g[2]) / step**2
    return 2 * pi * np.mean(second) / (8 * pi**2)


def cubic_fourier(n, C, s=0.01):
    """Same quantity from the Fourier integral, Gaussian smoothing length s*r."""
    x, w = np.polynomial.legendre.leggauss(100)
    q, w = 9 * x, 9 * w
    g = longitudinal_compliance(directions_about(n, s * q), C)
    ring = 2 * pi * np.mean(g, axis=1)
    kernel = (1 - q**2) * np.exp(-q**2 / 2)
    return -np.sqrt(pi / 2) / s**2 * np.sum(w * ring * kernel) / (8 * pi**3)


def cubic_first_order(n, C):
    c11, c12, c44 = C
    M = (3 * c11 + 2 * c12 + 4 * c44) / 5
    return 15 * (c11 - c12 - 2 * c44) * quartic(n) / (8 * pi * M**2)


# ---------- ball of unit radius, radial finite elements ----------
def ball(sources, bulk, shear, clamped=False, count=3000):
    """Sources are radial profiles, each normalised to dipole strength 1."""
    step = 1.0 / count
    mid = (np.arange(count) + 0.5) * step
    w = 4 * pi * mid**2 * step
    p = sum(s(mid) / np.sum(w * s(mid)) for s in sources)
    hoop = 1 / (2 * mid)
    t0, t1 = -1 / step + 2 * hoop, 1 / step + 2 * hoop
    lam = bulk - 2 * shear / 3
    same = 2 * shear * (1 / step**2 + 2 * hoop**2)
    cross = 2 * shear * (-1 / step**2 + 2 * hoop**2)
    diag, load = np.zeros(count + 1), np.zeros(count + 1)
    diag[:-1] += w * (lam * t0**2 + same)
    diag[1:] += w * (lam * t1**2 + same)
    off = w * (lam * t0 * t1 + cross)
    load[:-1] += w * p * t0
    load[1:] += w * p * t1
    last = count - 1 if clamped else count
    band = np.zeros((2, last))
    band[0, 1:] = off[1:last]
    band[1] = diag[1:last + 1]
    u = np.zeros(count + 1)
    u[1:last + 1] = solveh_banded(band, load[1:last + 1])
    return mid, p, u, t0 * u[:-1] + t1 * u[1:], -0.5 * load @ u


def centre_source(r):
    return np.exp(-r**2 / (2 * 0.06**2))


def shell_source(r):
    return np.exp(-(r - 0.6)**2 / (2 * 0.05**2))


def ball_interaction(bulk, shear, clamped):
    both = ball([centre_source, shell_source], bulk, shear, clamped)[4]
    one = ball([centre_source], bulk, shear, clamped)[4]
    two = ball([shell_source], bulk, shear, clamped)[4]
    return both - one - two


# ---------- cubic term of the strain energy ----------
def shear_overlap():
    """Integral of Tr(e1^2 e2 + e1 e2^2), a = 1, separation 1, outside cores."""
    def strain(x):
        r = np.linalg.norm(x, axis=-1)[..., None, None]
        return np.eye(3) / r**3 - 3 * x[..., :, None] * x[..., None, :] / r**5
    xt, wt = np.polynomial.legendre.leggauss(160)
    xc, wc = np.polynomial.legendre.leggauss(60)
    total = 0.0
    for low, high in ((0.003, 0.5), (0.5, 60.0)):
        half = 0.5 * np.log(high / low)
        r = (low * np.exp(half * (xt + 1)))[:, None]
        top = np.minimum(1.0, 0.5 / r)
        c = -1 + (top + 1) * (xc + 1) / 2
        weight = half * wt[:, None] * wc * (top + 1) / 2 * 2 * pi * r**3
        x = np.stack([r * c, r * np.sqrt(1 - c**2), 0 * c], axis=-1)
        e1, e2 = strain(x), strain(x - np.array([1.0, 0, 0]))
        value = np.trace(e1 @ e1 @ e2 + e1 @ e2 @ e2, axis1=-2, axis2=-1)
        total += np.sum(weight * value)
    return 2 * total      # the other half-space is the mirror image


# ---------- example: H in Ta, rough typical values ----------
GPa, nm = 1e9, 1e-9
eV, kB = const.e, const.k
C = np.array([260.0, 160.0, 80.0]) * GPa
lattice, volume_H = 0.33 * nm, 0.0028 * nm**3
r, radius, T = 2.0 * nm, 10.0 * nm, 300.0
dipole_split = 0.05          # assumed (Pxx - Pyy)/P
K = (C[0] + 2 * C[1]) / 3
mu = (C[0] - C[1] + 3 * C[2]) / 5
M = K + 4 * mu / 3
P = K * volume_H
a = P / (4 * pi * M)
V = 4 * pi * radius**3 / 3
h = np.sqrt(5) / 4 * lattice  # distance from tetrahedral site to nearest Ta
landau_A = -10 * mu          # assumed third-order constant

# ---------- tests, moduli in units of 100 GPa ----------
k1, m1 = K / 1e11, mu / 1e11
M1 = k1 + 4 * m1 / 3
a1 = 1 / (4 * pi * M1)
iso = np.ones(3)
tilted = np.array([0.48, 0.60, 0.64])

u_sum = sum(kelvin(tilted - x, k1, m1) @ f for x, f in force_pairs(iso, 1e-3))
assert np.allclose(u_sum, a1 * tilted, rtol=1e-4, atol=1e-7)

for name in ("100", "111"):
    n = AXES[name]
    explicit = pair_sum(iso, iso, n, 0.01, k1, m1)
    assert np.isclose(explicit, reach_energy(1, M1, 0.01, 1, n), rtol=0.02)
scaled_sums = [(q, M1 * pair_sum(iso, iso, AXES["100"], 1 / q, k1, m1))
               for q in (10, 30, 100)]
assert abs(scaled_sums[-1][1]) < 1e-3

D_test = np.array([2.0, -1.0, -1.0])
for n in (AXES["100"], tilted):
    explicit = pair_sum(iso, D_test, n, 0.01, k1, m1)
    formula = deviator_energy(a1, np.diag(D_test), 1, n)
    assert np.isclose(explicit, formula, rtol=0.01, atol=1e-4)

C1 = C / 1e11
isotropic_C = (k1 + 4 * m1 / 3, k1 - 2 * m1 / 3, m1)
assert abs(cubic_fourier(tilted, isotropic_C)) < 1e-8
weak_C = (isotropic_C[0], isotropic_C[1], 1.001 * m1)
for n in AXES.values():
    # smoothing length 0.01 r changes the Fourier value by order 1e-3
    assert np.isclose(cubic_fourier(n, C1), cubic_contour(n, C1),
                      rtol=0.01, atol=1e-4)
    assert np.isclose(cubic_contour(n, weak_C), cubic_first_order(n, weak_C),
                      rtol=0.01)
z, wz = np.polynomial.legendre.leggauss(16)
azimuth = 2 * pi * (np.arange(24) + 0.3) / 24
mean_cubic = sum(
    w / 2 * np.mean([cubic_contour(np.array(
        [np.sqrt(1 - c * c) * np.cos(p), np.sqrt(1 - c * c) * np.sin(p), c]),
        C1) for p in azimuth]) for c, w in zip(z, wz))
assert abs(mean_cubic) < 1e-3 * abs(cubic_contour(AXES["100"], C1))

V1 = 4 * pi / 3
for clamped in (False, True):
    image = -1 / (M1 * V1) if clamped else (1 / k1 - 1 / M1) / V1
    mid, p, u, theta, _ = ball([centre_source], k1, m1, clamped)
    outer = (mid > 0.5) & (mid < 0.95)
    assert np.allclose(theta[outer], image, rtol=2e-3)
    core = np.argmin(abs(mid - 0.05))
    assert np.isclose(theta[core], p[core] / M1 + image, rtol=2e-3)
    assert np.isclose(ball_interaction(k1, m1, clamped), -image, rtol=2e-3)
for source in (centre_source, shell_source):
    surface_u = ball([source], k1, m1)[2][-1]
    assert np.isclose(4 * pi * surface_u, 1 / k1, rtol=2e-3)

overlap = shear_overlap()
assert np.isclose(overlap, 8 * pi, rtol=2e-3)

# ---------- numbers for the text ----------
micro = 1e-6 * eV
E_cubic = {s: P**2 / r**3 * cubic_contour(n, C1) / 1e11
           for s, n in AXES.items()}
E_first = {s: P**2 / r**3 * cubic_first_order(n, C) for s, n in AXES.items()}
D = dipole_split * P * np.diag([2.0, -1.0, -1.0]) / 3
E_free = -P**2 / V * (1 / K - 1 / M)
E_clamped = P**2 / (M * V)
E_nonlinear = 24 * pi * (mu + landau_A / 3) * a**3 / r**6
E_fem = ball_interaction(k1, m1, False) * P**2 / (1e11 * radius**3)
collective = P**2 * (1 / K - 1 / M) / (lattice**3 / 2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("H in Ta, rough typical inputs")
for label, value in zip(("C11", "C12", "C44"), C):
    show(label, value / GPa, "GPa")
show("lattice parameter", lattice / nm, "nm")
show("volume change per H", volume_H / nm**3, "nm^3")
show("separation r", r / nm, "nm")
show("ball radius", radius / nm, "nm")
show("temperature", T, "K")
show("anisotropy ratio 2C44/(C11-C12)", 2 * C[2] / (C[0] - C[1]))
show("d = C11-C12-2C44", (C[0] - C[1] - 2 * C[2]) / GPa, "GPa")
show("bulk modulus K", K / GPa, "GPa")
show("Voigt shear modulus mu", mu / GPa, "GPa")
show("M = K+4mu/3", M / GPa, "GPa")
show("dipole strength P", P / eV, "eV")
show("dipole strength P", P, "J")
show("a = P/(4 pi M)", a / nm**3, "nm^3")
show("radial strain at r", -2 * a / r**3)
show("each tangential strain at r", a / r**3)
show("energy scale P^2/(M r^3)", P**2 / (M * r**3) / micro, "ueV")
print("Force-pair sums along 100: E M r^3/P^2 (isotropic medium)")
for q, value in scaled_sums:
    show(f"  r/h = {q}", value, "", 3)
print("Restored interactions at r")
for s in AXES:
    show(f"cubic medium {s}, full", E_cubic[s] / micro, "ueV", 3)
    show(f"cubic medium {s}, first order", E_first[s] / micro, "ueV", 3)
show("cubic angular mean / 100 value",
     abs(mean_cubic / cubic_contour(AXES["100"], C1)), "", 1)
show("assumed dipole split (Pxx-Pyy)/P", dipole_split)
show("one split dipole, along its axis",
     deviator_energy(a, D, r, AXES["100"]) / micro, "ueV", 3)
show("one split dipole, across its axis",
     deviator_energy(a, D, r, np.array([0, 1.0, 0])) / micro, "ueV", 3)
show("force-pair half-length h", h / nm, "nm", 3)
show("force-pair model in isotropic medium, leading reach term, 100",
     reach_energy(P, M, h, r, AXES["100"]) / micro, "ueV", 3)
show("free ball image, one H at centre, formula", E_free / micro, "ueV", 3)
show("free ball image, one H at centre, finite elements", E_fem / micro, "ueV", 3)
show("clamped ball image, one H at centre", E_clamped / micro, "ueV", 3)
show("assumed A/mu", landau_A / mu)
show("overlap integral / (8 pi)", overlap / (8 * pi), "", 5)
show("nonlinear host term, outside cores only", E_nonlinear / micro, "ueV", 3)
print("Many H atoms in a free crystal")
show("mean image energy of one H with all others, per unit H/Ta", -collective / eV, "eV", 3)
show("mean image energy of one H with all others, at H/Ta = 0.1", -0.1 * collective / eV, "eV", 3)
show("thermal energy kT", kB * T / eV, "eV", 3)
print("no test failed")
```

It prints:

```
H in Ta, rough typical inputs
C11: 260 GPa
C12: 160 GPa
C44: 80 GPa
lattice parameter: 0.33 nm
volume change per H: 0.0028 nm^3
separation r: 2 nm
ball radius: 10 nm
temperature: 300 K
anisotropy ratio 2C44/(C11-C12): 1.6
d = C11-C12-2C44: -60 GPa
bulk modulus K: 193.3 GPa
Voigt shear modulus mu: 68 GPa
M = K+4mu/3: 284 GPa
dipole strength P: 3.379 eV
dipole strength P: 5.413e-19 J
a = P/(4 pi M): 0.0001517 nm^3
radial strain at r: -3.792e-05
each tangential strain at r: 1.896e-05
energy scale P^2/(M r^3): 805 ueV
Force-pair sums along 100: E M r^3/P^2 (isotropic medium)
  r/h = 10: 0.0141
  r/h = 30: 0.00127
  r/h = 100: 0.000112
Restored interactions at r
cubic medium 100, full: -33.1 ueV
cubic medium 100, first order: -40.6 ueV
cubic medium 110, full: 17.9 ueV
cubic medium 110, first order: 10.2 ueV
cubic medium 111, full: 34.6 ueV
cubic medium 111, first order: 27.1 ueV
cubic angular mean / 100 value: 5e-06
assumed dipole split (Pxx-Pyy)/P: 0.05
one split dipole, along its axis: 6.41 ueV
one split dipole, across its axis: -3.2 ueV
force-pair half-length h: 0.184 nm
force-pair model in isotropic medium, leading reach term, 100: 7.63 ueV
free ball image, one H at centre, formula: -0.721 ueV
free ball image, one H at centre, finite elements: -0.721 ueV
clamped ball image, one H at centre: 1.54 ueV
assumed A/mu: -10
overlap integral / (8 pi): 1
nonlinear host term, outside cores only: -0.00407 ueV
Many H atoms in a free crystal
mean image energy of one H with all others, per unit H/Ta: -0.168 eV
mean image energy of one H with all others, at H/Ta = 0.1: -0.0168 eV
thermal energy kT: 0.0259 eV
no test failed
```
